\section*{How does a triplet collapse when the coupled spin-1 nucleus relaxes through its quadrupole?}

\textbf{Question.} The fluorine nuclei of nitrogen trifluoride dissolved in a liquid have a scalar coupling $J$ to $^{14}$N, which has $I=1$ and relaxes through its quadrupole moment with a longitudinal time $T_1$. I expect three $^{19}$F lines if $T_1$ is long and one line if it is short. How broad is each of the three lines, how broad is the single line, and can both answers be derived from one line shape?

\subsection*{Answer}

Both follow from three coupled equations for the fluorine coherence, one for each $^{14}$N state. For long $T_1$ the three lines decay at the rates $3/(5T_1)$, $2/(5T_1)$ and $3/(5T_1)$. For short $T_1$ the single line decays at the rate $\tfrac13(2\pi J)^2I(I+1)T_1$ with $I=1$.

\subsubsection*{1. Premises and conventions}

Let $\mathbf S$ be the total spin of the equivalent fluorine nuclei and $\mathbf I$ the spin of $^{14}$N. $J$ is in hertz, $a=2\pi J$, and $T_1$ belongs to $^{14}$N. Line positions $\omega$ are angular frequencies measured from the fluorine Larmor frequency $\omega_S$.

\begin{enumerate}
\item The coupling is weak, so its secular part is kept:
\begin{equation}
H_0/\hbar=\omega_S S_z+\omega_I I_z+a\,S_zI_z .
\end{equation}
A scalar coupling among the equivalent fluorine nuclei commutes with every component of $\mathbf S$. It therefore drops out of the equations of motion below.
\item The sole relaxation mechanism is the fluctuating quadrupole interaction of $^{14}$N,
\begin{equation}
H_Q(t)/\hbar=\sum_{q=-2}^{2}F_q(t)\,T_q ,
\end{equation}
with the rank-2 spin operators
\begin{equation}
T_0=\frac{3I_z^2-2}{\sqrt6},\qquad
T_{\pm1}=\mp\tfrac12(I_zI_\pm+I_\pm I_z),\qquad
T_{\pm2}=\tfrac12I_\pm^2 .
\end{equation}
\item The liquid is isotropic. The $F_q$ then have zero mean, and their correlation functions are
\begin{equation}
\langle F_q^*(t)F_{q'}(t-\tau)\rangle=\delta_{qq'}\,G(\tau),
\end{equation}
with the same $G$ for each $q$.
\item The correlation time $\tau_c$ of $G$ is short: $\tau_c$ times the strength of $H_Q/\hbar$, and $\tau_c$ times each of $\omega_I$, $2\omega_I$ and $a$, are much smaller than 1. This is the extreme-narrowing regime, in which second-order (Redfield) relaxation theory applies.
\item The temperature is high enough for the three $^{14}$N states to be equally populated to leading order.
\end{enumerate}

\subsubsection*{2. Transition rates of the spin-1 nucleus}

Since $T_q^\dagger=(-1)^qT_{-q}$ and $H_Q$ is Hermitian, $F_q^*=(-1)^qF_{-q}$. Hence the correlation function for $-q$ is the complex conjugate of that for $q$. The two are equal by premise 3, so $G$ is real.

Second-order theory gives the relaxation of the density operator as
\begin{equation}
\left.\frac{d\rho}{dt}\right|_{\rm rel}
=-\frac{1}{\hbar^2}\int_0^\infty\!\langle[H_Q(t),[H_Q(t-\tau),\rho]]\rangle\,d\tau .
\end{equation}
Here $\rho$ means the deviation from equilibrium, and free evolution during $\tau_c$ has been dropped by premise 4. Write the first factor as $\hbar\sum_qF_q^*T_q^\dagger$ and the second as $\hbar\sum_{q'}F_{q'}T_{q'}$. Premise 3 then leaves
\begin{equation}
\left.\frac{d\rho}{dt}\right|_{\rm rel}=-\kappa\,\Gamma(\rho),\qquad
\Gamma(X)=\sum_q[T_q^\dagger,[T_q,X]],\qquad
\kappa=\int_0^\infty G(\tau)\,d\tau .
\end{equation}

Let $P_m=|m\rangle\langle m|$ project on the $^{14}$N state $m=+1,0,-1$. Each term of $\Gamma(P_m)$ conserves $m$, so $\Gamma(P_m)$ is diagonal and $\Gamma(P_m)=\sum_n\Gamma_{nm}P_n$. Expanding the double commutator gives
\begin{equation}
[T_q^\dagger,[T_q,P_m]]=T_q^\dagger T_qP_m-T_q^\dagger P_mT_q-T_qP_mT_q^\dagger+P_mT_qT_q^\dagger .
\end{equation}
For $n\ne m$ the first and last terms have no diagonal element at $n$. The two middle terms contribute equally after the sum over $q$, because $T_q^\dagger=\pm T_{-q}$. Therefore
\begin{equation}
\Gamma_{nm}=-2\sum_q|\langle n|T_q|m\rangle|^2\qquad(n\neq m).
\end{equation}

The required matrix elements follow from $I_+|0\rangle=\sqrt2\,|1\rangle$ and $I_+^2|{-1}\rangle=2\,|1\rangle$:
\begin{equation}
|\langle1|T_1|0\rangle|^2=\tfrac12,\qquad |\langle1|T_2|{-1}\rangle|^2=1 .
\end{equation}
The element between $0$ and $-1$ has the same square, $\tfrac12$. The rate for a change of $m$ by one unit is thus $W_1=\kappa$, and the rate for a change by two units is $W_2=2\kappa$. The diagonal elements follow from $\Gamma(1)=0$, which makes each row sum to zero. In the order $m=+1,0,-1$,
\begin{equation}
\Gamma=\begin{pmatrix}3&-1&-2\\-1&2&-1\\-2&-1&3\end{pmatrix}.
\end{equation}

To express $\kappa$ through $T_1$, apply $\Gamma$ to $I_z=P_{+1}-P_{-1}$. Subtracting the third column from the first gives $\Gamma(I_z)=5I_z$. The deviation of $\langle I_z\rangle$ from equilibrium decays as a single exponential with
\begin{equation}
\frac1{T_1}=W_1+2W_2=5\kappa,\qquad
W_1=\frac1{5T_1},\qquad W_2=\frac2{5T_1}.
\end{equation}

\subsubsection*{3. Equations of motion for the fluorine coherence}

Split the transverse fluorine signal according to the $^{14}$N state:
\begin{equation}
c_m(t)=\frac{\langle S_+P_m\rangle\,e^{-i\omega_St}}{\langle S_+\rangle_{t=0}} .
\end{equation}
From $[S_z,S_+]=S_+$ and $I_zP_m=mP_m$ one finds $[aS_zI_z,S_+P_m]=a\,m\,S_+P_m$. The component $c_m$ therefore precesses at $am$.

The operators $T_q$ commute with $S_+$. Moreover, $\Gamma$ can be moved from $\rho$ to the observable under the trace, because interchanging $T_q$ and $T_q^\dagger$ merely reorders the sum over $q$. Relaxation consequently mixes the $c_m$ through the same matrix $\Gamma$:
\begin{equation}
\begin{aligned}
\dot c_{+}&=(ia-3\kappa)c_{+}+\kappa c_0+2\kappa c_{-},\\
\dot c_{0}&=\kappa c_{+}-2\kappa c_0+\kappa c_{-},\\
\dot c_{-}&=2\kappa c_{+}+\kappa c_0+(-ia-3\kappa)c_{-}.
\end{aligned}
\end{equation}
A short pulse acts on $\mathbf S$ alone, so by premise 5 it leaves $c_+=c_0=c_-=\tfrac13$ at $t=0$.

\subsubsection*{4. The line shape for any $T_1$}

Introduce the combinations
\begin{equation}
s=c_++c_0+c_-,\qquad y=c_+-c_-,\qquad u=c_++c_--2c_0 .
\end{equation}
The detected signal is $s$. Since $c_++c_-=(2s+u)/3$, adding and subtracting the equations of motion gives
\begin{equation}
\dot s=ia\,y,\qquad
\dot y=\frac{ia}{3}(2s+u)-5\kappa y,\qquad
\dot u=ia\,y-3\kappa u,
\end{equation}
with $s=1$ and $y=u=0$ at $t=0$.

Take the Laplace transform $\tilde s(p)=\int_0^\infty s(t)e^{-pt}dt$. The first and third equations give
\begin{equation}
ia\,\tilde y=p\tilde s-1,\qquad \tilde u=\frac{p\tilde s-1}{p+3\kappa}.
\end{equation}
Multiply the transformed second equation by $ia$ and insert these:
\begin{equation}
(p+5\kappa)(p\tilde s-1)=-\frac{a^2}{3}\left(2\tilde s+\frac{p\tilde s-1}{p+3\kappa}\right).
\end{equation}
Multiplying by $p+3\kappa$ and collecting $\tilde s$ yields
\begin{equation}
\tilde s(p)=\frac{N(p)}{D(p)},\qquad
\begin{aligned}
N&=(p+3\kappa)(p+5\kappa)+\tfrac13a^2,\\
D&=p(p+3\kappa)(p+5\kappa)+a^2(p+2\kappa).
\end{aligned}
\end{equation}

The absorption line is $L(\omega)={\rm Re}\,\tilde s(i\omega)$. On the imaginary axis
\begin{equation}
\begin{aligned}
N&=15\kappa^2+\tfrac13a^2-\omega^2+8i\kappa\omega,\\
D&=2\kappa(a^2-4\omega^2)+i\omega(15\kappa^2+a^2-\omega^2).
\end{aligned}
\end{equation}
In ${\rm Re}(ND^*)$ the terms in $\kappa^3\omega^2$ and $\kappa\omega^4$ cancel, and
\begin{equation}
L(\omega)=\frac{2\kappa a^2}{3}\;
\frac{45\kappa^2+a^2+5\omega^2}
{4\kappa^2(a^2-4\omega^2)^2+\omega^2(15\kappa^2+a^2-\omega^2)^2},
\qquad \kappa=\frac1{5T_1}.
\end{equation}
The area under $L$ is $\pi s(0)=\pi$ for each $T_1$, so relaxation redistributes the intensity and conserves it. The sign of $J$ does not matter, since $L$ contains $a^2$.

\subsubsection*{5. Long $T_1$: three lines of unequal width}

Each zero $p_k$ of $D$ contributes $A_ke^{p_kt}$ to the signal, with weight $A_k=N(p_k)/D'(p_k)$. Let $\kappa/a\to0$.

For the central line put $p=\kappa r$. Then
\begin{equation}
\frac{D}{\kappa a^2}=\frac{\kappa^2}{a^2}\,r(r+3)(r+5)+r+2\;\longrightarrow\;r+2 ,
\end{equation}
so $p=-2\kappa$ to leading order.

For the outer lines put $p=\pm ia+\kappa r$ and write $D=p(p^2+a^2+8\kappa p+15\kappa^2)+2\kappa a^2$. To first order in $\kappa$ the bracket is $\pm2ia\kappa(r+4)$. Multiplication by $p\simeq\pm ia$ gives
\begin{equation}
D\simeq-2\kappa a^2(r+4)+2\kappa a^2=-2\kappa a^2(r+3),
\end{equation}
so $p=\pm ia-3\kappa$.

The weights are $(a^2/3)/a^2=\tfrac13$ at the centre and $(-2a^2/3)/(-2a^2)=\tfrac13$ for each outer line. The signal becomes
\begin{equation}
s(t)\simeq\tfrac13\left[e^{-2\kappa t}+2\cos(at)\,e^{-3\kappa t}\right].
\end{equation}
A component decaying at the rate $\lambda$ is a Lorentzian of full width $\lambda/\pi$ in hertz at half height. Hence
\begin{equation}
\lambda_{\pm1}=W_1+W_2=\frac3{5T_1},\qquad
\lambda_0=2W_1=\frac2{5T_1}.
\end{equation}
Each rate is the total rate at which $^{14}$N leaves the state that labels the line. State $0$ has two exits of rate $W_1$, while each outer state has one of rate $W_1$ and one of rate $W_2=2W_1$. The areas are equal, so the peak heights are in the ratio $2:3:2$.

\subsubsection*{6. When a single maximum is left}

Put $w=\omega^2$, $n_0=45\kappa^2+a^2$ and $b_2=34\kappa^2-2a^2$. Let $n=n_0+5w$ be the $\omega$-dependent numerator of $L$ and $d$ its denominator. The sign of $dL/dw$ is that of
\begin{equation}
\begin{aligned}
5d-n\frac{dd}{dw}={}&-\left(a^6+23\kappa^2a^4+9\cdot15\,\kappa^4a^2+45\cdot15^2\kappa^6\right)\\
&-2n_0b_2\,w-(3n_0+5b_2)\,w^2-10w^3 .
\end{aligned}
\end{equation}
At $w=0$ this is negative, so the centre is a maximum for each $T_1$. If $b_2\ge0$, each term is negative or zero for $w>0$, and $L$ falls steadily on both sides of the centre. A sufficient condition for a single maximum is therefore
\begin{equation}
a^2\le17\kappa^2,\qquad\text{that is}\qquad 2\pi |J|T_1\le\frac{\sqrt{17}}5 .
\end{equation}

\subsubsection*{7. Short $T_1$: the collapsed line}

Now let $a/\kappa\to0$. With $p=\kappa q$,
\begin{equation}
\frac{D}{\kappa^3}=q(q+3)(q+5)+\frac{a^2}{\kappa^2}(q+2),
\end{equation}
so the zeros tend to $q=0,-3,-5$. To resolve the one near zero, put $p=ra^2/\kappa$:
\begin{equation}
\frac{D}{\kappa a^2}=r\left(3+\frac{a^2}{\kappa^2}r\right)\left(5+\frac{a^2}{\kappa^2}r\right)
+\frac{a^2}{\kappa^2}r+2\;\longrightarrow\;15r+2 .
\end{equation}
Hence $r=-\tfrac2{15}$. The weight of this component tends to $15\kappa^2/(15\kappa^2)=1$.

At the other two zeros, $D=0$ gives $(p+3\kappa)(p+5\kappa)=-a^2(p+2\kappa)/p$. There $N$ is at most of order $a^2$ while $D'$ is of order $\kappa^2$, so their weights vanish in the limit. One Lorentzian carries the intensity, with
\begin{equation}
\frac1{T_2}=\frac{2a^2}{15\kappa}=\frac23(2\pi J)^2T_1
=\frac13(2\pi J)^2I(I+1)\,T_1\qquad(I=1).
\end{equation}

This is the secular part of scalar relaxation of the second kind. The fluorine nuclei see a fluctuating frequency $aI_z(t)$ whose mean square is $a^2\,{\rm Tr}(I_z^2)/3=\tfrac23a^2$ and whose correlation function decays as $e^{-\tau/T_1}$. Its time integral, $\tfrac23a^2T_1$, is the rate just found. The full width in hertz is
\begin{equation}
\Delta\nu=\frac1{\pi T_2}=\frac{8\pi}3J^2T_1 .
\end{equation}
Faster $^{14}$N relaxation thus narrows the collapsed line, whereas it broadens the lines of the resolved triplet.

\subsubsection*{8. Numerical illustration}

Take a model of dissolved nitrogen trifluoride with an assumed coupling $J=$ 150 Hz and an assumed $^{14}$N relaxation time $T_1=$ 0.1 ms. The numbers below belong to this model.

\begin{itemize}
\item The collapse parameter is $2\pi JT_1=$ 0.0942. This lies below $\sqrt{17}/5=$ 0.825, so the spectrum has a single maximum.
\item The limiting formula gives $1/T_2=$ 59.2 s$^{-1}$ and a full width $\Delta\nu=$ 18.85 Hz.
\item Solving $L(\omega)=\tfrac12L(0)$ with the complete line shape gives a full width of 18.87 Hz. The two widths differ by 0.091 percent.
\end{itemize}

Without relaxation the outer lines would stand $2J=$ 300 Hz apart. In the model the whole fluorine intensity is gathered in one line narrower than that spacing.